# Quantum harmonic hopping rates: hot and cold limits without tunnelling: test program

```python
"""Harmonic transition-state hopping rate with quantum vibrations.

Result under test (w: well modes, s: stable saddle modes, as energies hbar*omega):
  k = (kT/h) prod 2sinh(w/2kT) / prod 2sinh(s/2kT) * exp(-Vb/kT)
  hot  limit: (1/h) prod w / prod s * exp(-Vb/kT)
  cold limit: (kT/h) exp(-(Vb + dZ)/kT),  dZ = (sum s - sum w)/2
Tunnelling is absent from k; its size is estimated separately.
Model: H hopping along x between bond centres of silicon, transverse
coordinates y and z, and one host coordinate q coupled to the hop.
Units: eV, angstrom, atomic mass unit, kelvin; rates in 1/s.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import logsumexp, expit, ellipe, ellipk

KB = sc.k / sc.e
H_PLANCK = sc.h / sc.e
# hbar*omega in eV for a mass-weighted curvature of 1 eV/(angstrom^2 u)
QUANTUM = sc.hbar * np.sqrt(sc.e / (1e-20 * sc.atomic_mass)) / sc.e
INV_SEC = QUANTUM / (sc.hbar / sc.e)

LATTICE = 5.43
HOP = LATTICE / np.sqrt(8)
BARRIER = 0.50
KY_WELL, KY_SADDLE = 15.0, 8.0
KZ_WELL, KZ_SADDLE = 2.7, 4.0
K_HOST, HOST_SHIFT = 17.0, 0.06
MASS = np.array([1.008, 1.008, 1.008, 28.085])


def transverse_constants(x):
    s = np.sin(np.pi * x / HOP)**2
    return (KY_WELL + (KY_SADDLE - KY_WELL) * s,
            KZ_WELL + (KZ_SADDLE - KZ_WELL) * s)


def potential(x, y, z, q):
    ky, kz = transverse_constants(x)
    host = q - HOST_SHIFT * np.sin(2 * np.pi * x / HOP)
    return (BARRIER * np.sin(np.pi * x / HOP)**2
            + 0.5 * ky * y**2 + 0.5 * kz * z**2 + 0.5 * K_HOST * host**2)


def hessian(point, step=1e-3):
    e = np.eye(4) * step
    out = np.zeros((4, 4))
    for i in range(4):
        for j in range(4):
            out[i, j] = sum(a * b * potential(*(point + a * e[i] + b * e[j]))
                            for a in (1, -1) for b in (1, -1)) / (4 * step**2)
    return out


well_point = np.zeros(4)
saddle_point = np.array([HOP / 2, 0, 0, 0])
for point in (well_point, saddle_point):
    for unit in np.eye(4):
        slope = (potential(*(point + 1e-4 * unit))
                 - potential(*(point - 1e-4 * unit))) / 2e-4
        assert abs(slope) < 1e-6
root_mass = np.sqrt(np.outer(MASS, MASS))
hess_well = hessian(well_point)
dyn_well = hess_well / root_mass
dyn_saddle = hessian(saddle_point) / root_mass
curv_well, vec_well = np.linalg.eigh(dyn_well)
curv_saddle, vec_saddle = np.linalg.eigh(dyn_saddle)
assert np.all(curv_well > 0)
assert curv_saddle[0] < 0 and np.all(curv_saddle[1:] > 0)
w = QUANTUM * np.sqrt(curv_well)
s = QUANTUM * np.sqrt(curv_saddle[1:])
w_barrier = QUANTUM * np.sqrt(-curv_saddle[0])
barrier = potential(*saddle_point) - potential(*well_point)
dZ = 0.5 * (s.sum() - w.sum())
T_cross = w_barrier / (2 * np.pi * KB)


def log_2sinh(u):
    return u + np.log1p(-np.exp(-2 * u))


def log_rate(T):
    b = 1 / (KB * T)
    return (np.log(KB * T / H_PLANCK) + log_2sinh(b * w / 2).sum()
            - log_2sinh(b * s / 2).sum() - b * barrier)


def log_hot(T):
    return np.log(w.prod() / s.prod() / H_PLANCK) - barrier / (KB * T)


def log_cold(T):
    return np.log(KB * T / H_PLANCK) - (barrier + dZ) / (KB * T)


def log_rate_levels(T):
    """Same rate with every partition function summed level by level."""
    n = np.arange(4000) + 0.5
    b = 1 / (KB * T)
    log_q = lambda modes: sum(logsumexp(-b * e * n) for e in modes)
    return np.log(KB * T / H_PLANCK) + log_q(s) - log_q(w) - b * barrier


def activation(T):
    b = 1 / (KB * T)
    mean = lambda e: (0.5 * e / np.tanh(0.5 * b * e)).sum()
    return barrier + KB * T + mean(s) - mean(w)


def parabolic_factor(T):
    u = w_barrier / (2 * KB * T)
    return u / np.sin(u)


# Closed product against explicit level sums
for T in (100, 400, 1200):
    assert abs(log_rate(T) - log_rate_levels(T)) < 1e-9

# One-way flux of the unstable coordinate, hbar = 1
for b in (0.7, 3.0):
    flux = quad(lambda p: p * np.exp(-b * p * p / 2) / (2 * np.pi), 0, np.inf)[0]
    assert abs(flux * 2 * np.pi * b - 1) < 1e-7

# Counting open saddle levels N(E) and integrating over energy
T = 700.0
b = 1 / (KB * T)
n = np.arange(60)
levels = np.sort((s[0] * n[:, None, None] + s[1] * n[None, :, None]
                  + s[2] * n[None, None, :]).ravel()) + 0.5 * s.sum()
dE = 5e-5
energy = (np.arange(66000) + 0.5) * dE
open_levels = np.searchsorted(levels, energy)
flux_integral = np.sum(open_levels * np.exp(-b * energy)) * dE / H_PLANCK
log_q_well = sum(logsumexp(-b * e * (np.arange(4000) + 0.5)) for e in w)
log_counted = np.log(flux_integral) - log_q_well - b * barrier
assert abs(log_counted - log_rate(T)) < 1e-3

# Hot and cold limits, with their leading corrections
T = 20000.0
b = 1 / (KB * T)
hot_gap = log_rate_levels(T) - log_hot(T)
hot_series = b**2 / 24 * ((w**2).sum() - (s**2).sum())
assert abs(hot_gap / hot_series - 1) < 0.01
trace_series = b**2 * QUANTUM**2 / 24 * (np.trace(dyn_well) - np.trace(dyn_saddle))
assert abs((hot_gap + np.log(parabolic_factor(T))) / trace_series - 1) < 0.01
T = 40.0
cold_gap = log_rate_levels(T) - log_cold(T)
assert w.min() < s.min()
assert abs(cold_gap / -np.exp(-w.min() / (KB * T)) - 1) < 0.1

# Local Arrhenius slope by finite differences in 1/kT
for T in (100, 400, 700, 5000):
    b = 1 / (KB * T)
    db = 1e-4 * b
    slope = -(log_rate_levels(1 / (KB * (b + db)))
              - log_rate_levels(1 / (KB * (b - db)))) / (2 * db)
    assert abs(slope - activation(T)) < 1e-5
assert abs(activation(40) - (barrier + dZ + KB * 40)) < 1e-5
assert abs(activation(50000) - barrier) < 2e-3

# Parabolic-barrier transmission averaged over energy
for T in (400, 700):
    b = 1 / (KB * T)
    average = quad(lambda e: b * np.exp(-b * e) * expit(2 * np.pi * e / w_barrier),
                   -1.5, 3.0, points=[0.0], limit=300)[0]
    assert abs(average / parabolic_factor(T) - 1) < 1e-5


def planar_classical_ratio(T):
    """Classical flux through a plane on the full potential / hot formula."""
    b = 1 / (KB * T)
    x = np.linspace(-HOP / 2, HOP / 2, 801)
    q = np.linspace(-0.6, 0.6, 601)
    X, Q = np.meshgrid(x, q, indexing="ij")
    ky, kz = transverse_constants(X)
    dens = np.exp(-b * potential(X, 0, 0, Q)) / np.sqrt(ky * kz)
    z_well = np.trapezoid(np.trapezoid(dens, q, axis=1), x) if hasattr(
        np, "trapezoid") else np.trapz(np.trapz(dens, q, axis=1), x)
    z_well *= np.sqrt(MASS[0] * MASS[3])
    ux, uq = vec_saddle[0, 0], vec_saddle[3, 0]
    t = np.linspace(-2.3, 2.3, 4001)
    xs = HOP / 2 - t * uq / np.sqrt(MASS[0])
    qs = t * ux / np.sqrt(MASS[3])
    ky, kz = transverse_constants(xs)
    line = np.exp(-b * (potential(xs, 0, 0, qs) - barrier)) / np.sqrt(ky * kz)
    z_plane = line.sum() * (t[1] - t[0])
    log_k = np.log(np.sqrt(KB * T / (2 * np.pi)) * z_plane / z_well * INV_SEC)
    return np.exp(log_k - b * barrier - log_hot(T))


r50, r100 = planar_classical_ratio(50), planar_classical_ratio(100)
assert abs(r50 - 1) < 0.01
assert abs(2 * r50 - r100 - 1) < 1e-4


def grid_levels(function, nx, nq, x_max=0.8, q_max=0.45):
    """Levels of the coupled (x, q) pair on a sinc grid."""
    def kinetic(count, length, mass):
        step = 2 * length / (count - 1)
        d = np.subtract.outer(np.arange(count), np.arange(count))
        safe = np.where(d == 0, 1, d)
        k = np.where(d == 0, np.pi**2 / 3, 2.0 * (1 - 2 * (d % 2)) / safe**2)
        return QUANTUM**2 / (2 * mass * step**2) * k
    x = np.linspace(-x_max, x_max, nx)
    q = np.linspace(-q_max, q_max, nq)
    X, Q = np.meshgrid(x, q, indexing="ij")
    ham = (np.kron(kinetic(nx, x_max, MASS[0]), np.eye(nq))
           + np.kron(np.eye(nx), kinetic(nq, q_max, MASS[3])))
    ham[np.diag_indices_from(ham)] += function(X, Q).ravel()
    return np.linalg.eigvalsh(ham)


def harmonic_pair(x, q):
    return (0.5 * hess_well[0, 0] * x**2 + hess_well[0, 3] * x * q
            + 0.5 * hess_well[3, 3] * q**2)


def anharmonic_pair(x, q):
    """Full potential plus the zero-point energy of y and z along x."""
    zero = lambda u: 0.5 * QUANTUM * sum(np.sqrt(k / MASS[0])
                                         for k in transverse_constants(u))
    return potential(x, 0, 0, q) + zero(x) - zero(0.0)


pair = QUANTUM * np.sqrt(np.linalg.eigvalsh(dyn_well[np.ix_([0, 3], [0, 3])]))
b = 1 / (KB * 400)
log_q_grid = logsumexp(-b * grid_levels(harmonic_pair, 27, 37))
assert abs(log_q_grid + log_2sinh(b * pair / 2).sum()) < 1e-5
ground = grid_levels(anharmonic_pair, 27, 37)[0]
grid_shift = grid_levels(anharmonic_pair, 31, 41)[0] - ground
assert abs(grid_shift) < 1e-5
well_shift = ground - 0.5 * pair.sum()

# Semiclassical tunnelling through a sin^2 barrier of matching top curvature
w_hop = w[np.argmax(np.abs(vec_well[0]))]
height = barrier + dZ + 0.5 * w_hop


def twice_action(e):
    m = np.clip(1 - e / height, 0, 1)
    below = 8 * height / w_barrier * (ellipe(m) - (1 - m) * ellipk(m))
    return np.where(e < height, below, -2 * np.pi * (e - height) / w_barrier)


e_test = 0.4 * height
u_turn = np.arccos(np.sqrt(0.4))
direct = quad(lambda u: np.sqrt(max(height * np.cos(u)**2 - e_test, 0)),
              -u_turn, u_turn)[0] * 4 * np.sqrt(height) / w_barrier
assert abs(direct / twice_action(e_test) - 1) < 1e-5


def deep_factor(T):
    b = 1 / (KB * T)
    step = (height - 0.5 * w_hop + 30 * KB * T) / 40000
    e = 0.5 * w_hop + (np.arange(40000) + 0.5) * step
    return np.sum(b * np.exp(-b * (e - height)) * expit(-twice_action(e))) * step


assert abs(deep_factor(700) / parabolic_factor(700) - 1) < 0.03
assert T_cross > 100 and deep_factor(100) > 1e3

# Bond-centre network: six neighbours, no net jump, isotropic average
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 8
cells = np.array([[i, j, k] for i in range(-2, 3) for j in range(-2, 3)
                  for k in range(-2, 3) if (i + j + k) % 2 == 0]) / 2
sites = (bonds[:, None, :] + cells[None, :, :]).reshape(-1, 3) * LATTICE
tensor = np.zeros((3, 3))
for centre in bonds * LATTICE:
    jumps = sites - centre
    length = np.linalg.norm(jumps, axis=1)
    nearest = length[length > 1e-6].min()
    jumps = jumps[(length > 1e-6) & (length < nearest + 1e-6)]
    assert len(jumps) == 6 and abs(nearest - HOP) < 1e-9
    assert np.allclose(jumps.sum(axis=0), 0)
    tensor += jumps.T @ jumps / 2 / 4
assert np.allclose(tensor, HOP**2 * np.eye(3))

T_hot = brentq(lambda t: log_rate(t) - log_hot(t) - np.log(1.1), 300, 20000)
T_cold = brentq(lambda t: log_rate(t) - log_cold(t) - np.log(0.9), 50, 1000)

print(f"lattice constant {LATTICE:.2f} A, hop length {HOP:.3f} A")
print(f"barrier Vb {barrier:.3f} eV")
print(f"masses: H {MASS[0]:.3f} u, host {MASS[3]:.3f} u")
print(f"ky well, saddle: {KY_WELL:.1f}, {KY_SADDLE:.1f} eV/A^2")
print(f"kz well, saddle: {KZ_WELL:.1f}, {KZ_SADDLE:.1f} eV/A^2")
print(f"host constant {K_HOST:.1f} eV/A^2, host shift {HOST_SHIFT:.2f} A")
print("well modes (eV):", " ".join(f"{e:.4f}" for e in w))
print("saddle modes (eV):", " ".join(f"{e:.4f}" for e in s))
print(f"unstable mode magnitude {w_barrier:.4f} eV")
print(f"zero-point sums: well {w.sum()/2:.4f}, saddle {s.sum()/2:.4f} eV")
print(f"zero-point change dZ {dZ:.4f} eV, Vb+dZ {barrier+dZ:.4f} eV")
print(f"hot prefactor {w.prod()/s.prod()/H_PLANCK:.3e} 1/s")
print(f"tunnelling crossover temperature {T_cross:.0f} K")
print("T (K): kT (eV), kT/h (1/s)")
for T in (400, 700):
    print(f"{T}: {KB*T:.5f}, {KB*T/H_PLANCK:.3e}")
print("T (K): rate full, hot, cold (1/s); full/hot, full/cold")
for T in (100, 200, 400, 700, 1200):
    f, a, c = log_rate(T), log_hot(T), log_cold(T)
    print(f"{T}: {np.exp(f):.3e} {np.exp(a):.3e} {np.exp(c):.3e};"
          f" {np.exp(f-a):.4g} {np.exp(f-c):.4f}")
print("T (K): local activation energy (eV)")
for T in (100, 400, 700, 1200):
    print(f"{T}: {activation(T):.4f}")
print(f"full is 10% above hot at {T_hot:.0f} K")
print(f"full is 10% below cold at {T_cold:.0f} K")
print("T (K): diffusion coefficient for uncorrelated hops without tunnelling: full, hot (cm^2/s)")
for T in (400, 700):
    area = (HOP * 1e-8)**2
    print(f"{T}: {np.exp(log_rate(T))*area:.3e} {np.exp(log_hot(T))*area:.3e}")
print("T (K): parabolic tunnelling factor, classical anharmonic factor")
for T in (400, 700):
    print(f"{T}: {parabolic_factor(T):.3f} {planar_classical_ratio(T):.3f}")
print(f"parabolic tunnelling factor at {T_cold:.0f} K: "
      f"{parabolic_factor(T_cold):.2f}")
print(f"semiclassical tunnelling factor at 100 K, one-dimensional barrier: {deep_factor(100):.1e}")
print(f"anharmonic shift of well ground level {1e3*well_shift:.2f} meV")
print(f"its change on a finer grid {1e3*grid_shift:.1e} meV")
print(f"factor on the rate from that shift at 400 K: "
      f"{np.exp(well_shift/(KB*400)):.3f}")
print("no test failed")
```

It prints:

```
lattice constant 5.43 A, hop length 1.920 A
barrier Vb 0.500 eV
masses: H 1.008 u, host 28.085 u
ky well, saddle: 15.0, 8.0 eV/A^2
kz well, saddle: 2.7, 4.0 eV/A^2
host constant 17.0 eV/A^2, host shift 0.06 A
well modes (eV): 0.0442 0.1058 0.1200 0.2494
saddle modes (eV): 0.0559 0.1288 0.1821
unstable mode magnitude 0.0948 eV
zero-point sums: well 0.2597, saddle 0.1834 eV
zero-point change dZ -0.0763 eV, Vb+dZ 0.4237 eV
hot prefactor 2.578e+13 1/s
tunnelling crossover temperature 175 K
T (K): kT (eV), kT/h (1/s)
400: 0.03447, 8.335e+12
700: 0.06032, 1.459e+13
T (K): rate full, hot, cold (1/s); full/hot, full/cold
100: 9.161e-10 1.631e-12 9.201e-10; 561.7 0.9956
200: 8.389e+01 6.485e+00 8.757e+01; 12.94 0.9579
400: 3.270e+07 1.293e+07 3.821e+07; 2.529 0.8559
700: 9.338e+09 6.479e+09 1.298e+10; 1.441 0.7195
1200: 2.347e+11 2.048e+11 4.154e+11; 1.146 0.5650
T (K): local activation energy (eV)
100: 0.4322
400: 0.4499
700: 0.4612
1200: 0.4733
full is 10% above hot at 1445 K
full is 10% below cold at 315 K
T (K): diffusion coefficient for uncorrelated hops without tunnelling: full, hot (cm^2/s)
400: 1.205e-08 4.766e-09
700: 3.442e-06 2.388e-06
T (K): parabolic tunnelling factor, classical anharmonic factor
400: 1.402 0.982
700: 1.111 0.965
parabolic tunnelling factor at 315 K: 1.77
semiclassical tunnelling factor at 100 K, one-dimensional barrier: 4.3e+07
anharmonic shift of well ground level -2.96 meV
its change on a finer grid 2.3e-05 meV
factor on the rate from that shift at 400 K: 0.918
no test failed
```
